\section*{The Median Phonon Wavevector in Unscreened Fröhlich Emission from a Parabolic Band}

An electron driven through a polar semiconductor gains energy from the field and gives much of it to the lattice by emitting longitudinal optical (LO) phonons. Each phonon carries nearly the same energy, so the electron's energy loss says little about which lattice modes receive the heat. That depends on the phonon wavevector. A fast electron can emit phonons over a wide range of wavevectors, and a slow one over a narrow range, so one might expect the typical wavevector to follow the electron's energy. The range and the mean do. The median, under the conditions stated below, does not.

Take a bulk crystal with an isotropic parabolic band, $E_k=\hbar^2k^2/2m$, and an LO branch of fixed frequency $\omega$. Let $\mathbf q$ be the phonon wavevector and $q$ its magnitude. The electron starts at $\mathbf k$ with energy $E>\hbar\omega$ and ends at $\mathbf k'=\mathbf k-\mathbf q$. Assume that the final states are empty and that every phonon mode has the same occupation $N$.

The coupling follows from electrostatics. A longitudinal polarization wave of amplitude $P$ carries a bound charge density of magnitude $qP$. Poisson's equation divides this by $q^2$, so the potential felt by the electron varies as $1/q$ and the squared matrix element as $1/q^2$. Its strength is fixed by two charges at rest. For one mode, a static charge shifts the equilibrium of the oscillator and lowers its energy by the squared coupling divided by $\hbar\omega$. For two charges the cross terms give an interaction whose Fourier component is $-2|M_q|^2/\hbar\omega$, where $|M_q|^2$ is the squared matrix element times the crystal volume. This must be the lattice's share of the screening, the difference between the Coulomb interactions with the static constant $\varepsilon_s$ and with the high-frequency constant $\varepsilon_\infty$:
\begin{equation}
-\frac{2|M_q|^2}{\hbar\omega}=\frac{e^2}{\varepsilon_0q^2}\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_\infty}\right).
\end{equation}
Hence
\begin{equation}
|M_q|^2=\frac{A}{q^2},\qquad
A=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\end{equation}
This is the unscreened Fröhlich coupling; "unscreened" means that the mobile electrons do not weaken it.

The golden rule gives the emission rate
\begin{equation}
W=\frac{2\pi}{\hbar}(N+1)\int\frac{d^3q}{(2\pi)^3}\,\frac{A}{q^2}\,
\delta\!\left(E_k-E_{|\mathbf k-\mathbf q|}-\hbar\omega\right).
\end{equation}
Let $\alpha$ be the angle between $\mathbf k$ and $\mathbf q$. Nothing depends on the azimuth, so $d^3q=2\pi q^2\,dq\,d(\cos\alpha)$. The $q^2$ of the volume element cancels the $1/q^2$ of the coupling:
\begin{equation}
W=\frac{(N+1)A}{2\pi\hbar}\int dq\int_{-1}^{1}d(\cos\alpha)\,
\delta\!\left(E_k-E_{|\mathbf k-\mathbf q|}-\hbar\omega\right).
\end{equation}
Since $|\mathbf k-\mathbf q|^2=k^2+q^2-2kq\cos\alpha$, the argument of the delta function is
\begin{equation}
\frac{\hbar^2}{2m}\left(2kq\cos\alpha-q^2-q_0^2\right),\qquad
q_0\equiv\sqrt{\frac{2m\omega}{\hbar}}.
\end{equation}
The wavenumber $q_0$ is that of an electron whose kinetic energy is $\hbar\omega$. The argument changes with $\cos\alpha$ at the rate $\hbar^2kq/m$, so the angular integral equals $m/(\hbar^2kq)$ if the zero,
\begin{equation}
\cos\alpha=\frac{q^2+q_0^2}{2kq},
\end{equation}
lies within the range of a cosine, and vanishes otherwise. The zero is positive, so the condition is $q^2-2kq+q_0^2\le0$. The allowed wavevectors lie between the roots,
\begin{equation}
q_\mp=k\mp k',\qquad k'=\sqrt{k^2-q_0^2}.
\end{equation}
Here $k'$ is the final electron wavenumber, because energy conservation reads $k^2-k'^2=q_0^2$. The two ends are forward and backward scattering.

Within these limits the number of phonons per unit $q$ is proportional to $1/q$. Normalized to one event,
\begin{equation}
p(q)=\frac{1}{qL},\qquad L=\ln\frac{q_+}{q_-}.
\end{equation}
Equal intervals of $\ln q$ therefore receive equal numbers of phonons. The median $q_{\rm med}$ has half the events below it:
\begin{equation}
\frac12=\int_{q_-}^{q_{\rm med}}\frac{dq}{qL}=\frac1L\ln\frac{q_{\rm med}}{q_-}.
\end{equation}
Multiplying by $2L$ gives $2\ln(q_{\rm med}/q_-)=\ln(q_+/q_-)$, so $q_{\rm med}^2=q_-q_+$. The median is the geometric mean of the limits, and
\begin{equation}
q_{\rm med}^2=(k-k')(k+k')=k^2-k'^2=q_0^2,\qquad
q_{\rm med}=\sqrt{\frac{2m\omega}{\hbar}}.
\end{equation}
The initial energy has dropped out. As it rises, the lower limit falls by the same factor as the upper limit grows, and on a logarithmic scale the range widens evenly about $q_0$.

The mean behaves differently:
\begin{equation}
\langle q\rangle=\int_{q_-}^{q_+}\frac{dq}{L}=\frac{q_+-q_-}{L}=\frac{2k'}{L}.
\end{equation}
Far above threshold $k'$ approaches $k$, so that $q_+\simeq2k$ and $q_-=q_0^2/q_+\simeq q_0^2/2k$. With the electron speed $v=\hbar k/m$, the lower limit is $\omega/v$: the phonon wave then has a phase velocity equal to the electron's speed. Since $k^2/q_0^2=E/\hbar\omega$, the logarithm becomes $L\simeq\ln(4E/\hbar\omega)$, and the mean grows as $2k/\ln(4E/\hbar\omega)$ while the median stays put.

In the opposite limit, $E\to\hbar\omega$ from above, $k'\to0$ and both ends of the range close on $q_0$. Then $L\simeq2k'/q_0$, which vanishes. Inserting the angular integral and $A$ into the rate shows the consequence:
\begin{equation}
W=\frac{(N+1)Am}{2\pi\hbar^3k}L
=(N+1)\frac{e^2\omega}{4\pi\varepsilon_0\hbar v}
\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)L .
\end{equation}
The rate goes to zero at threshold, where there are no events to take a median of. The statement holds for energies strictly above it.

The median event has a simple geometry. Setting $q=q_0$ gives $k^2=k'^2+q^2$, and since $\mathbf k=\mathbf k'+\mathbf q$, this makes $\mathbf k'$ and $\mathbf q$ perpendicular. The deflection angle $\theta$ between $\mathbf k$ and $\mathbf k'$ obeys $q^2=k^2+k'^2-2kk'\cos\theta$, so $q$ increases with $\theta$ and the median deflection belongs to the median $q$. Putting $q^2=k^2-k'^2$ gives $2k'^2=2kk'\cos\theta$, or $\cos\theta=k'/k$. Fast electrons are mostly scattered forward, yet the phonons they emit keep the same median wavevector.

Absorption shares the result. Now $|\mathbf k+\mathbf q|^2-k^2=q_0^2$, which gives $\cos\alpha=(q_0^2-q^2)/2kq$ and $k'^2=k^2+q_0^2$. The conditions $-1\le\cos\alpha\le1$ put $q$ between $k'-k$ and $k'+k$. The density is again proportional to $1/q$, and the product of the limits is $k'^2-k^2=q_0^2$. This holds for any initial energy above zero, as absorption has no threshold.

These results carry over to a population of electrons. Each initial energy contributes half its emitted phonons below $q_0$, so the whole population does too, whatever its energy distribution. The same is true of the absorbed phonons. If $R_e$ and $R_a$ are the total emission and absorption rates, the net generation below $q_0$ is $R_e/2-R_a/2=(R_e-R_a)/2$. Half the net heat passed to the LO branch thus enters modes with $q<q_0$, provided that the final states are empty and $N$ does not depend on $q$.

The form of the coupling matters. If the squared matrix element were independent of $q$, the density would be proportional to $q$, and half the events would lie below the root of
\begin{equation}
q_{\rm med}^2=\frac{q_-^2+q_+^2}{2}=k^2+k'^2=2k^2-q_0^2,
\end{equation}
which rises with the electron energy.

For numbers, take lightly doped GaAs at 300 K, with rough typical parameters: $m=0.067\,m_e$, $\hbar\omega=36$ meV, $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$. The thermal phonon occupation is $N=0.33$. The formula gives $q_0=0.252\ \mathrm{nm^{-1}}$, or $2.52\times10^6\ \mathrm{cm^{-1}}$, a phonon wavelength of 25 nm. An electron at 0.04 eV, just above threshold, has $k=0.2652$ and $k'=0.0839\ \mathrm{nm^{-1}}$. Its phonons lie between
\begin{equation}
q_-=0.2652-0.0839=0.1813,\qquad q_+=0.2652+0.0839=0.3491\ \mathrm{nm^{-1}},
\end{equation}
and $\sqrt{0.1813\times0.3491}=0.2516\ \mathrm{nm^{-1}}$. At 0.25 eV the limits are 0.0496 and 1.2765 $\mathrm{nm^{-1}}$. The range has widened from a factor of about 2 to a factor of about 26, but $\sqrt{0.0496\times1.2765}=0.2516\ \mathrm{nm^{-1}}$ again. With $L=\ln(1.2765/0.0496)=3.25$, the mean is $2\times0.6135/3.25=0.378\ \mathrm{nm^{-1}}$, against 0.256 at 0.04 eV. The median deflection falls from $72^\circ$ to $22^\circ$.

The numerical output tests the median without assuming the $1/q$ law. The golden-rule integrand was summed over $q$ and $\alpha$, with the delta function replaced by a Gaussian of standard deviation 0.4 meV. The medians at 0.04, 0.06, 0.10 and 0.25 eV came out between 0.2515 and 0.2516 $\mathrm{nm^{-1}}$. A separate sum over final directions, for electrons with a Maxwell distribution at 1000 K and energies from threshold to 0.4 eV, also gave 0.2516 $\mathrm{nm^{-1}}$.

This wavevector is 2.3 percent of the distance $2\pi/a=11.1\ \mathrm{nm^{-1}}$ from the zone centre to the zone edge along a cube axis, with $a=0.565$ nm. The primitive cell of this lattice has volume $a^3/4$, so the Brillouin zone has volume $4(2\pi/a)^3$. A sphere of radius $q_0$ fills the fraction
\begin{equation}
\frac{4\pi q_0^3/3}{4(2\pi/a)^3}=\frac{\pi}{3}(0.0226)^3\simeq1.2\times10^{-5}
\end{equation}
of it. In this model half the LO heat enters about one mode in eighty thousand of the branch. Having no dispersion, these phonons have no group velocity and do not carry the heat away themselves. Such a concentration calls the assumption of uniform $N$ into question.

To size that effect, suppose that the electrons gain power $eFv_d$ each from a field $F=5$ kV/cm at a drift speed $v_d=10^7$ cm/s, and pass all of it to LO phonons. The net emission rate per electron is $eFv_d/\hbar\omega=1.4\times10^{12}\ \mathrm{s^{-1}}$. With an electron density $n=10^{15}\ \mathrm{cm^{-3}}$ and a phonon lifetime $\tau=5$ ps, a rough value like the drift speed, the steady number of extra phonons per volume is $n\tau eFv_d/\hbar\omega$. Spread them as $p(q)$ for a 0.25 eV electron, evenly over directions, and divide by the density of modes, $q^2/2\pi^2$. This choice of spectrum exaggerates the load at small $q$, since most electrons dissipating this power are slower. The extra occupation is
\begin{equation}
\Delta N(q)=n\tau\frac{eFv_d}{\hbar\omega}\,\frac{2\pi^2}{q^3L}.
\end{equation}
It is 0.346 at $q_-$ and 0.0026 at $q_0$. Stimulated emission now weights the density by $N+1+\Delta N$, which favours small $q$. The cumulative count is $(N+1)\ln q-q^{-3}C/3$, with $C=q^3\Delta N$ a constant. Equating its value at the median to the average of its values at the two ends gives, to first order,
\begin{equation}
\delta\ln q_{\rm med}=\frac{1}{N+1}\left[\frac{\Delta N(q_0)}{3}-\frac{\Delta N(q_-)+\Delta N(q_+)}{6}\right].
\end{equation}
The term at $q_+$ is negligible, and the result is $(0.0009-0.0577)/1.331=-0.043$. The full integral gives a shift of $-4.2$ percent relative to $q_0$. This is the shift for emitted phonons alone. The extra phonons are also reabsorbed, and for electrons of a single energy the added emission and absorption cancel wherever their ranges of $q$ overlap, so the median of the net heat does not move by this amount. For a thermal population the cancellation is not exact. An isotropic Maxwell gas that loses the same power to unscreened LO phonons, with reabsorption included, sits near 470 K and has $\Delta N$ of at most 0.03; its emitted median moves by $-0.5$ percent and the median of the net heat by $+1.7$ percent. The field is also too high for a steady state in a single valley: in real GaAs, transfer to the satellite valleys becomes important at roughly 3 kV/cm. The estimate illustrates the size of the phonon load, which is proportional to $Fv_d$, and does not describe a device at 5 kV/cm.

In the static limit, screening raises the median of the emitted phonons. An electron gas with inverse screening length $q_s$ then replaces $1/q^2$ in the coupling by $q^2/(q^2+q_s^2)^2$, and the density of events becomes proportional to
\begin{equation}
\frac{q^3}{(q^2+q_s^2)^2}\simeq\frac1q-\frac{2q_s^2}{q^3}\qquad(q_s\ll q_-).
\end{equation}
Its integral is $\ln q+q_s^2/q^2$. The same argument gives
\begin{equation}
\delta\ln q_{\rm med}=\frac{q_s^2}{2}\left(\frac1{q_-}-\frac1{q_+}\right)^2=\frac{2q_s^2k'^2}{q_0^4},
\end{equation}
where $q_-q_+=q_0^2$ was used both to complete the square and to simplify it. For $10^{15}\ \mathrm{cm^{-3}}$ at 300 K, $q_s^2=ne^2/\varepsilon_0\varepsilon_\infty k_BT$ gives $q_s=0.0080\ \mathrm{nm^{-1}}$, and at 0.25 eV the shift is $+1.2$ percent ($+1.0$ percent if $\varepsilon_s$ is used in $q_s$). The static limit does not settle the sign, however. The plasma energy $\hbar\omega_p$ at this density is 1.4 meV, far below the phonon energy. At long wavelengths the electrons then multiply the dielectric constant by $1-\omega_p^2/\omega^2$, which is slightly less than one, so they strengthen the phonon field a little instead of weakening it. A factor independent of $q$ would not move the median, but at large $q$ the electrons do screen, so the weight tilts toward small $q$. The random-phase dielectric function of the nondegenerate gas, taken at the phonon frequency, gives a shift of $-0.2$ percent, opposite in sign to the static figure.

The band shape also matters. In any isotropic band whose energy rises with $k$, the final energy depends on direction through $k'^2=k^2+q^2-2kq\cos\alpha$, so
\begin{equation}
\left|\frac{\partial E_{k'}}{\partial\cos\alpha}\right|=2kq\,\frac{dE_{k'}}{d(k'^2)} .
\end{equation}
Energy conservation fixes $k'$, and with it the last factor. The density remains proportional to $1/q$, and $q_{\rm med}^2=k^2-k'^2$ survives if the coupling has no further dependence on angle. For the nonparabolic band $E(1+\beta E)=\hbar^2k^2/2m$, subtracting the relation at $E-\hbar\omega$ from that at $E$ gives
\begin{equation}
\begin{aligned}
k^2-k'^2&=\frac{2m}{\hbar^2}\left\{\hbar\omega+\beta\left[E^2-(E-\hbar\omega)^2\right]\right\}\\
&=q_0^2\left[1+\beta(2E-\hbar\omega)\right].
\end{aligned}
\end{equation}
The median now drifts upward with energy. For $\beta=0.6\ \mathrm{eV^{-1}}$ and $E=0.25$ eV, the factor is $\sqrt{1+0.6\times0.464}=1.13$. The interaction between bands that causes the nonparabolicity also mixes p-like character into the Bloch states, which multiplies the squared matrix element by the Kane overlap factor $(ss'+pp'\cos\theta)^2$, with $s^2=(1+\beta E)/(1+2\beta E)$, $p^2=1-s^2$, and primes for the final energy. This factor suppresses large deflections, hence large $q$, and reduces the shift from $+13$ to $+2.8$ percent. This form of the factor omits spin-orbit coupling; an eight-band model that includes it gives $+12$ and $+1.9$ percent.

Set beside real GaAs, the mass, phonon energy and dielectric constants are ordinary values, and the cubic crystal justifies an isotropic mass near the band edge. The 0.25 eV electron lies not far below the satellite valleys, taken here at 0.3 eV; above them, transfer between valleys opens another channel. Lifetime broadening, estimated from the LO scattering rates with a Lorentzian of half width 5.4 meV cut off at a final energy of 0.5 eV, moves the median by $-1.7$ percent, a value that runs from $-2.5$ to $-1.4$ percent as the cutoff goes from 0.3 to 10 eV; the far tails of a Lorentzian are probably too strong, and a Gaussian of the same half width gives $-0.4$ percent. A field of 5 kV/cm supplies 2 meV over the length $1/q_0$ and 10 meV over $1/q_-$, which is about the distance the 0.25 eV electron travels in the time $1/\omega$; the phonon energy is 36 meV. Pauli blocking is weak, with a band-edge occupation of about 0.002, and a fall of the LO energy assumed to be quadratic in $q$ and to reach 20 percent at the zone edge amounts to 0.3 percent at $q_+$. Each effect was sized alone, and their combined shift was not computed.

Doped device layers break the assumption of a dilute electron gas. At $10^{17}\ \mathrm{cm^{-3}}$, with the electron energy held at 0.25 eV, static screening with nondegenerate statistics gives $q_s=0.080\ \mathrm{nm^{-1}}$, larger than $q_-$, and raises the median by 59 percent. That figure is not a prediction: the plasma energy is 14 meV, below the phonon energy of 36 meV, so the electrons do not respond to the phonon field as they would to a static one, and the dielectric function taken at the phonon frequency gives the opposite sign, a fall of about 23 percent. The hot-phonon estimate, which is proportional to $n$, would meanwhile reach $\Delta N\approx35$ at $q_-$ for the same field, drift speed and lifetime, far outside its first-order range. In a thermal population reabsorption caps the occupation: the Maxwell gas losing the same power has $\Delta N$ below 1, and its emitted median falls by 13 percent while the median of the net heat rises by 50 percent. These effects were sized separately and do not fix the combined shift or, for the net heat, its sign. The energy-independent median is a good guide for dilute bulk GaAs, about $10^{15}\ \mathrm{cm^{-3}}$ or less under the load assumed here, at electron energies below the satellite valleys; at $10^{16}\ \mathrm{cm^{-3}}$ the same load already raises the median of the net heat by 13 percent, and in a heavily doped layer the screening and the phonon population have to be calculated together.

\section*{Calculated quantities}
\begin{verbatim}
mass: 0.067 m_e; phonon energy: 36.0 meV
eps_inf: 10.9; eps_static: 12.9; T: 300 K
phonon occupation N: 0.331
q0 from formula: 0.2516 nm^-1 = 2.516e+06 cm^-1
phonon wavelength 2pi/q0: 25.0 nm
lattice constant: 0.565 nm; zone edge: 11.12 nm^-1
q0 / zone edge: 2.26 percent
E=0.04 eV: k=0.2652, kf=0.0839 nm^-1
  qmin=0.1813, qmax=0.3491 nm^-1
  summed median=0.2516, mean=0.2561 nm^-1
  median deflection=71.6 deg; rate=3.23e+12 s^-1
E=0.06 eV: k=0.3248, kf=0.2054 nm^-1
  qmin=0.1194, qmax=0.5303 nm^-1
  summed median=0.2516, mean=0.2756 nm^-1
  median deflection=50.8 deg; rate=6.02e+12 s^-1
E=0.10 eV: k=0.4193, kf=0.3355 nm^-1
  qmin=0.0839, qmax=0.7548 nm^-1
  summed median=0.2516, mean=0.3054 nm^-1
  median deflection=36.9 deg; rate=6.87e+12 s^-1
E=0.25 eV: k=0.6630, kf=0.6135 nm^-1
  qmin=0.0496, qmax=1.2765 nm^-1
  summed median=0.2515, mean=0.3776 nm^-1
  median deflection=22.3 deg; rate=6.42e+12 s^-1
median shift, Gaussian 0.4 to 0.8 meV: 2.3e-05 nm^-1
absorption median at E=0.02 eV: 0.2516 nm^-1
absorption median at E=0.10 eV: 0.2516 nm^-1
mixture median, electrons at 1000 K: 0.2516 nm^-1
Neglected effects, E=0.25 eV; shifts of median from q0:
nonparabolicity: 0.6 eV^-1; satellite valley: 0.3 eV
  no overlap factor: 0.2844 nm^-1, +13.0 percent
  with overlap: 0.2586 nm^-1, +2.8 percent
screening at 1e+15 cm^-3: qs=0.0080 nm^-1
  shift +1.19 percent; plasma 1.37 meV
screening at 1e+17 cm^-3: qs=0.0801 nm^-1
  shift +59.18 percent; plasma 13.74 meV
field: 5.0 kV/cm; drift speed: 1e+07 cm/s
phonon lifetime: 5.0 ps; net emission: 1.39e+12 s^-1
hot phonons at 1e+15 cm^-3: -4.17 percent
  extra N at qmin: 0.346; at q0: 0.0026
broadening half width: 5.39 meV
  shift of median: -1.73 percent
LO energy drop at zone edge: 20 percent
  quadratic law, drop at qmax: 0.26 percent
band-edge occupation, n/Nc: 2.3e-03
field energy over length 1/q0: 1.99 meV
\end{verbatim}
